\section*{Appendix: Voltage overshoot of a junction capacitance ringing with a loop inductance}

A supply of constant voltage $V>0$, an ideal switch, a constant inductance $L$ and a reverse-biased junction form a series loop without resistance. The switch closes at $t=0$. The junction voltage $v$ is counted positive in the reverse direction, $q$ is the charge that has passed through the loop, and $I=dq/dt$. Initially $v=0$, $q=0$ and $I=0$. The junction is taken as a lossless capacitor: its charge follows the voltage without delay, and no conduction or avalanche current flows. Capacitance means the differential capacitance $C=dq/dv$, and $e$ is the elementary charge.

\subsection*{Problem 1. The capacitance law}

A Schottky contact of area $A$ lies at $x=0$ on an n-type semiconductor of permittivity $\varepsilon$. The donors are fully ionised, with density $N(x)\propto x^{k}$ and $k>-1$. In the one-dimensional depletion approximation, find how $C$ depends on voltage.

\paragraph{Solution.}
The layer $0<x<W$ is depleted and the field vanishes at $x=W$. By Gauss's law the magnitude of the field is $F(x)=(e/\varepsilon)\int_x^W N\,dx'$. Integrating $F$ by parts gives the potential drop $u$, which together with the depletion charge $Q$ reads
\begin{equation}
u=\frac{e}{\varepsilon}\int_0^W xN(x)\,dx,\qquad Q=eA\int_0^W N(x)\,dx .
\end{equation}
Here $u=v+V_b$, with $V_b$ the built-in voltage, and $dq=dQ$. The ratio of the derivatives of $Q$ and $u$ with respect to $W$ is $C=\varepsilon A/W$. Since $u\propto W^{k+2}$,
\begin{equation}
C=K\,(v+V_b)^{-m},\qquad m=\frac{1}{k+2},
\label{eq:law}
\end{equation}
with a constant $K$. Uniform doping, $k=0$, is the abrupt junction, for which $m=1/2$ and
\begin{equation}
W=\sqrt{\frac{2\varepsilon u}{eN}},\qquad K=A\sqrt{\frac{e\varepsilon N}{2}},\qquad F(0)=\frac{Q}{\varepsilon A}=2\frac{u}{W}.
\label{eq:abrupt}
\end{equation}
Linear grading, $k=1$, gives $m=1/3$. A constant capacitance is the case $m=0$.

\subsection*{Problem 2. Charge and stored energy}

Set $V_b=0$, here and in Problems 3 and 4, so that $C=Kv^{-m}$ with $0\le m<1$. Find the charge $q$, the stored energy $E$ and their ratio.

\paragraph{Solution.}
Adding a charge $dq=C\,dv$ at voltage $v$ takes the work $v\,dq$. Hence
\begin{equation}
q=\int_0^v C\,dv'=\frac{Kv^{1-m}}{1-m},\qquad
E=\int_0^v v'C\,dv'=\frac{Kv^{2-m}}{2-m}.
\label{eq:qE}
\end{equation}
The condition $m<1$ makes the charge integral converge at its lower limit. The ratio is
\begin{equation}
\frac{E}{q}=\frac{v}{p},\qquad p=\frac{2-m}{1-m}.
\label{eq:mean}
\end{equation}
Thus $v/p$ is the mean voltage at which the charge was stored. It is $v/2$ for a constant capacitance and $v/3$ for an abrupt junction, which takes up a larger share of its charge at low voltage.

\subsection*{Problem 3. The peak voltage}

Find the highest voltage $v_{\mathrm{pk}}$ reached after the switch closes. Show also that a series resistance lowers it.

\paragraph{Solution.}
Kirchhoff's voltage law gives
\begin{equation}
L\frac{d^2q}{dt^2}=V-v(q).
\label{eq:loop}
\end{equation}
By Eq.~\eqref{eq:qE}, $v\propto q^{1/(1-m)}$. The exponent is at least 1, so $v(q)$ has a continuous derivative for $q\ge0$ and the solution is unique, even when $C$ diverges at $v=0$. Multiplying Eq.~\eqref{eq:loop} by $I$ and integrating from the initial state gives the energy balance
\begin{equation}
\tfrac12LI^2=Vq-E=\int_0^v (V-v')\,C(v')\,dv',
\label{eq:balance}
\end{equation}
in which the form of $C(v)$ has not been used. For the power law, Eq.~\eqref{eq:mean} turns it into
\begin{equation}
\tfrac12LI^2=Vq\left(1-\frac{v}{pV}\right).
\label{eq:first}
\end{equation}
The current starts with slope $V/L>0$, stays positive for $0<v<pV$ and vanishes at $v=pV$. There $L\,dI/dt=(1-p)V<0$, so the charge turns back. The peak is therefore
\begin{equation}
\boxed{\,v_{\mathrm{pk}}=\frac{2-m}{1-m}\,V\,}
\label{eq:peak}
\end{equation}
and the overshoot above the supply is $v_{\mathrm{pk}}-V=V/(1-m)$. The ratio $v_{\mathrm{pk}}/V$ is $2$ for a constant capacitance, $5/2$ for linear grading and $3$ for an abrupt junction. The inductance drops out because it holds no energy at the start or at the peak. The constant $K$ drops out because the work of the supply and the stored energy are both proportional to it.

A series resistance $R>0$ adds $R\int_0^t I^2\,dt'$ to the left side of Eq.~\eqref{eq:first}. That side is then positive for $t>0$, which requires $v<pV$. Equation~\eqref{eq:peak} is thus an upper bound for the damped loop with the same initial state.

\subsection*{Problem 4. Peak current and time to the peak}

For the undamped loop, find the largest current and the time $t_{\mathrm{pk}}$ at which the voltage first peaks. Express both through $C_V=KV^{-m}$, the capacitance at the supply voltage.

\paragraph{Solution.}
The derivative of the right side of Eq.~\eqref{eq:balance} with respect to $v$ is $(V-v)C$, so the current is largest at $v=V$. There Eq.~\eqref{eq:qE} gives $Vq-E=C_VV^2/[(1-m)(2-m)]$, and
\begin{equation}
I_{\max}=V\sqrt{\frac{C_V}{L}}\,\sqrt{\frac{2}{(1-m)(2-m)}}.
\label{eq:imax}
\end{equation}
For the time, put $s=v/v_{\mathrm{pk}}$. Then $q=q_{\mathrm{pk}}s^{1-m}$ with $q_{\mathrm{pk}}=C_VV\,p^{1-m}/(1-m)$, and Eq.~\eqref{eq:first} becomes $I^2=(2/L)\,q_{\mathrm{pk}}V\,s^{1-m}(1-s)$. Integrating $dt=dq/I$ gives
\begin{equation}
t_{\mathrm{pk}}=(1-m)\sqrt{\frac{L}{2}\frac{q_{\mathrm{pk}}}{V}}\int_0^1 s^{-(1+m)/2}(1-s)^{-1/2}\,ds .
\end{equation}
The integral is Euler's beta function $B$ and is finite for $m<1$:
\begin{equation}
t_{\mathrm{pk}}=\tau\sqrt{LC_V},\qquad
\tau=\sqrt{\frac{(1-m)\,p^{1-m}}{2}}\;B\!\left(\frac{1-m}{2},\frac12\right).
\label{eq:time}
\end{equation}
This gives $\tau=\pi$ for $m=0$ and $\tau=3.451$ for $m=1/2$. Equation~\eqref{eq:loop} is invariant under time reversal, so the loop retraces its path to $v=0$, $I=0$ and rings with period $2t_{\mathrm{pk}}$. The inductance sets the scales $I_{\max}\propto L^{-1/2}$ and $t_{\mathrm{pk}}\propto L^{1/2}$, while the voltage swings between $0$ and $pV$ for every $L>0$.

\subsection*{Problem 5. The built-in voltage}

Find the peak for an abrupt junction with $V_b>0$, again starting from $v=0$.

\paragraph{Solution.}
Insert Eq.~\eqref{eq:law} with $m=1/2$ into Eq.~\eqref{eq:balance}, and write $r=\sqrt{v+V_b}$ and $r_0=\sqrt{V_b}$:
\begin{equation}
\tfrac12LI^2=2(V+V_b)K\,(r-r_0)-\tfrac23K\,(r^3-r_0^3).
\end{equation}
Setting $I=0$ and dividing out the initial root $r=r_0$ leaves $r^2+rr_0+r_0^2=3(V+V_b)$. Its positive root is $r=\frac{3}{2}\sqrt{V_b+\frac{4}{3}V}-r_0/2$, and $v=r^2-V_b$ gives
\begin{equation}
v_{\mathrm{pk}}=3\left(V+\frac{V_b}{2}\right)-\sqrt{(V+\tfrac32V_b)^2-V^2}.
\label{eq:builtin}
\end{equation}
The derivative
\begin{equation}
\frac{\partial v_{\mathrm{pk}}}{\partial V_b}=\frac32\left[1-\frac{V+\tfrac32V_b}{\sqrt{(V+\tfrac32V_b)^2-V^2}}\right]
\end{equation}
is negative, so the ratio $v_{\mathrm{pk}}/V$ falls monotonically, from $3$ at $V_b=0$ towards the constant-capacitance value for $V_b/V\to\infty$. For $V_b\ll V$, Eq.~\eqref{eq:builtin} gives $v_{\mathrm{pk}}/V=3-\sqrt{3V_b/V}+O(V_b/V)$: the relative correction is of order $\sqrt{V_b/V}$.

\subsection*{Problem 6. A drift layer of finite thickness}

A uniformly doped drift layer of thickness $d$ lies on a substrate taken as a perfect conductor. With $V_b=0$, find the peak voltage and the peak field at the contact.

\paragraph{Solution.}
By Eq.~\eqref{eq:abrupt}, the depletion edge reaches the substrate at the punch-through voltage $P=eNd^2/(2\varepsilon)$. If $P/V\ge3$, the peak remains at $v_{\mathrm{pk}}/V=3$. Otherwise the capacitance stays at $C_P=\varepsilon A/d=KP^{-1/2}$ for $v>P$. Adding this range to the values $q=2C_PP$ and $E=\tfrac23C_PP^2$ at $v=P$ gives
\begin{equation}
q=C_P(v+P),\qquad E=C_P\left(\frac{v^2}{2}+\frac{P^2}{6}\right).
\end{equation}
At $v=P$ the quantity $Vq-E=\tfrac23C_PPV(3-P/V)$ is still positive, so the peak is the larger root of the quadratic $Vq=E$. With $F(0)=q/(\varepsilon A)$,
\begin{equation}
v_{\mathrm{pk}}=V\left[1+\sqrt{4-\tfrac13(3-P/V)^2}\right],\qquad
F_{\mathrm{pk}}=\frac{v_{\mathrm{pk}}+P}{d}.
\label{eq:punch}
\end{equation}
The ratio $v_{\mathrm{pk}}/V$ rises from the constant-capacitance value in the limit $P\to0$ to $3$ at $P/V=3$. Like Eq.~\eqref{eq:builtin}, it does not contain $L$.

\subsection*{Problem 7. A SiC Schottky diode switched to 400 V}

A SiC Schottky diode with $m=0.5$ is switched from zero voltage and zero current to $V=400$~V in the undamped loop.

(a) Find the peak voltage for $V_b=0$, without punch-through.

(b) Take a model diode with the assumed parameters $\varepsilon/\varepsilon_0=10$ ($\varepsilon_0$ is the vacuum permittivity), $N=1.0 \times 10^{16}\,\mathrm{cm^{-3}}$, $A=4\,\mathrm{mm^2}$ and $d=12\,\mu\mathrm{m}$. Find the peak field, and find the largest current and the time to the peak for assumed inductances of 20~nH and 80~nH.

(c) Find the peak voltage for an assumed $V_b=1$~V, and bound the effect of $V_b$ by means of the band gap of 4H-SiC.

(d) Return to $V_b=0$ and thin the drift layer to an assumed $d=8\,\mu\mathrm{m}$. Find the peak voltage and field.

\paragraph{Solution.}
(a) Equation~\eqref{eq:peak} gives $p=3$ and
\begin{equation}
v_{\mathrm{pk}}=pV=1200\ \mathrm{V},
\end{equation}
against 800~V for a constant capacitance. This value needs no device parameter other than $m$. The numbers below that rest on assumed parameters belong to the model diode.

(b) By Eq.~\eqref{eq:abrupt}, the depletion width is $6.65\,\mu\mathrm{m}$ at the supply voltage and $11.5\,\mu\mathrm{m}$ at the peak. The latter is less than $d$, so the power law holds over the whole swing. The field at the contact reaches 2.08~MV/cm, which is $\sqrt3$ times its value of 1.20~MV/cm at the supply voltage.

The capacitance at the supply voltage is $C_V=53.3$~pF. For $L=20$~nH, Eqs.~\eqref{eq:imax} and \eqref{eq:time} give $I_{\max}=33.7$~A and $t_{\mathrm{pk}}=3.56$~ns. For $L=80$~nH they give 16.9~A and 7.12~ns. In both loops the supply has delivered $q_{\mathrm{pk}}=73.8$~nC at the peak, and the junction holds the energy $Vq_{\mathrm{pk}}=29.5\,\mu\mathrm{J}$ at 1200~V.

(c) Equation~\eqref{eq:builtin} gives $v_{\mathrm{pk}}=1167$~V, which is 2.8\,\% below the peak found in (a). If the Fermi level lies inside the band gap $E_g$ both at the contact and in the neutral layer, the equilibrium band bending obeys $eV_b<E_g$. The compiled gap of 4H-SiC is $E_g=3.26$~eV (listed by Deguchi 2016, temperature not stated). Since the peak falls monotonically with $V_b$, any such built-in voltage leaves it between 1142~V and 1200~V, provided there is no punch-through.

(d) The thinner layer punches through at $P=579$~V. This lies between $V$ and $pV$, so the layer is partly depleted at the supply voltage and fully depleted at the peak. Equation~\eqref{eq:punch} gives $v_{\mathrm{pk}}=1115$~V and $F_{\mathrm{pk}}=2.12$~MV/cm. Thinning the layer thus lowers the peak voltage of the model diode from 1200~V, but raises its peak field above the 2.08~MV/cm found in (b).